# How Many k Points Does a Metallic Chain Need at Temperature T?: a numerical check

```python
"""Mesh error of Brillouin-zone averages for a metallic chain at temperature T.
Result under test: with N equally spaced k points the error decays as
exp(-pi N a kT/(hbar v_F)), set by the complex-k poles of the Fermi function.
theta = k * period; hop = hopping (eV); kT, mu, gamma, half_gap in eV.
Chain band: energy(theta) = -hop*(1 + 2 cos theta). This band and its negative
are the unfolded crossing bands of an armchair carbon nanotube, whose
translational period is two chain periods. Averages are compared with
composite Gauss-Legendre quadrature, which does not use the uniform mesh.
"""
import numpy as np
from scipy import constants
from scipy.optimize import brentq
from scipy.special import digamma, expit, lambertw

hop = 2.7                 # eV, rough value for carbon pi orbitals
bond = 0.142              # nm, rough value
tube_index = 10
tolerance = 1.0e-5        # eV per tube cell
k_boltzmann = constants.k / constants.e
tube_period = np.sqrt(3) * bond
chain_period = tube_period / 2
slope = np.sqrt(3) * hop  # d energy / d theta at the Fermi point
hbar_v = slope * chain_period
velocity = hbar_v * 1e-9 * constants.e / constants.hbar
kT_room = k_boltzmann * 300.0

nodes, weights = np.polynomial.legendre.leggauss(20)
panels = 600
edges = np.linspace(-np.pi, np.pi, panels + 1)
quad_theta = ((edges[:-1] + edges[1:])[:, None] / 2
              + nodes[None, :] * np.pi / panels).ravel()
quad_weight = np.tile(weights / (2 * panels), panels)


def zone_average(function):
    return np.sum(quad_weight * function(quad_theta))


def mesh_average(function, points, shift=0.0):
    theta = 2 * np.pi * (np.arange(points) + shift) / points
    return np.mean(function(theta))


def band(theta):
    return -hop * (1 + 2 * np.cos(theta))


def upper_root(energy):
    """Solution of band(theta) = energy with positive imaginary part."""
    root = np.arccos(-(1 + np.asarray(energy, dtype=complex) / hop) / 2)
    return np.where(root.imag < 0, -root, root)


def occupation(theta, mu, kT, gamma=0.0):
    """Fermi function averaged over a Lorentzian of half-width gamma."""
    xi = band(theta) - mu
    if gamma == 0:
        return expit(-xi / kT)
    z = 0.5 + (gamma + 1j * xi) / (2 * np.pi * kT)
    return 0.5 - digamma(z).imag / np.pi


def pole_count_error(points, mu, kT, gamma=0.0, shift=0.0):
    omega = (2 * np.arange(3000) + 1) * np.pi * kT + gamma
    roots = upper_root(np.concatenate([mu + 1j * omega, mu - 1j * omega]))
    total = 0.0
    for m in range(1, 61):
        terms = np.exp(1j * m * points * roots) / (2 * hop * np.sin(roots))
        coefficient = (-1j * kT * np.sum(terms)).real
        total += 2 * np.cos(2 * np.pi * m * shift) * coefficient
    return total


# Count error: real-axis averages against the sum over complex poles.
for mu in (0.0, 0.7, -3 * hop):
    for points in (80, 143):
        for shift in (0.0, 0.25, 0.5):
            for gamma in (0.0, 0.04):
                def occ(theta):
                    return occupation(theta, mu, kT_room, gamma)
                direct = mesh_average(occ, points, shift) - zone_average(occ)
                poles = pole_count_error(points, mu, kT_room, gamma, shift)
                assert abs(direct - poles) < 2e-12

# By k -> -k, a quarter-step mesh equals twice as many points at half a step.
def plain_occ(theta):
    return occupation(theta, 0.7, kT_room)


quarter = mesh_average(plain_occ, 101, 0.25)
assert abs(quarter - mesh_average(plain_occ, 202, 0.5)) < 1e-13

# Leading law for another band shape, with its own Fermi point and slope.
def other_band(theta):
    return -2 * hop * np.cos(theta) - 0.3 * hop * np.cos(2 * theta)


other_mu, other_kT = 0.5, 0.02
other_fermi = brentq(lambda q: other_band(q) - other_mu, 0.1, 3.0)
other_slope = (other_band(other_fermi + 1e-5)
               - other_band(other_fermi - 1e-5)) / 2e-5


def other_occ(theta):
    return expit(-(other_band(theta) - other_mu) / other_kT)


other_reference = zone_average(other_occ)
law_deviation = 0.0
for points in range(380, 400):
    scaled = other_kT / other_slope
    envelope = 4 * scaled * np.exp(-np.pi * points * scaled)
    direct = mesh_average(other_occ, points) - other_reference
    predicted = envelope * np.sin(points * other_fermi)
    law_deviation = max(law_deviation, abs(direct - predicted) / envelope)
assert law_deviation < 0.06

# Linearised sum over all poles, from algebraic to exponential decay.
fermi_theta = np.arccos(-(1 + 0.7 / hop) / 2)
tau = kT_room / (2 * hop * np.sin(fermi_theta))
for n in (40, 41, 100, 151):
    coefficient = zone_average(lambda q: plain_occ(q) * np.cos(n * q))
    envelope = tau / np.sinh(np.pi * n * tau)
    assert abs(coefficient - envelope * np.sin(n * fermi_theta)) < .05 * envelope

# Pole height: inside the band and at the band edge.
rate_chain = np.pi * kT_room / slope
exact_height = float(upper_root(1j * np.pi * kT_room).imag)
assert abs(exact_height / rate_chain - 1) < 1e-3
edge_height = float(upper_root(-3 * hop + 1j * np.pi * kT_room).imag)
edge_formula = np.sqrt(np.pi * kT_room / (2 * hop))
assert abs(edge_height / edge_formula - 1) < 0.02


def pair_energy(theta, kT, half_gap=0.0):
    """Free energy per spin of the two crossing bands at mu = 0."""
    level = np.sqrt(band(theta)**2 + half_gap**2)
    return -level - 2 * kT * np.log1p(np.exp(-level / kT))


# Free-energy error with and without a gap against its logarithmic branch points.
for half_gap in (0.0, 0.08, 0.3):
    def pair(theta):
        return pair_energy(theta, kT_room, half_gap)
    omega = (2 * np.arange(3000) + 1) * np.pi * kT_room
    height = np.sqrt(omega**2 + half_gap**2)
    roots = upper_root(np.concatenate([1j * height, -1j * height]))
    for points in (90, 140):
        predicted = sum(4 * kT_room / (m * points)
                        * np.sum(np.exp(1j * m * points * roots)).real
                        for m in range(1, 61))
        direct = mesh_average(pair, points) - zone_average(pair)
        assert abs(direct - predicted) < 2e-12


def required_cells(kT, speed=hbar_v):
    rate = np.pi * kT * tube_period / speed
    return lambertw(16 * kT * rate / tolerance).real / rate


def cell_error(cells, kT, reference):
    """Crossing-band free-energy error per tube cell, both spins."""
    return 4 * (mesh_average(lambda q: pair_energy(q, kT), 2 * cells) - reference)


# Direct search for the last mesh that misses the tolerance.
rows = []
for temperature in (300, 1000, 3000):
    kT = k_boltzmann * temperature
    reference = zone_average(lambda q: pair_energy(q, kT))
    estimate = required_cells(kT)
    last_failure = max(n for n in range(3, 401)
                       if abs(cell_error(n, kT, reference)) > tolerance)
    assert -4 < last_failure - estimate < 1
    rows.append((temperature, estimate, last_failure))

reference_room = zone_average(lambda q: pair_energy(q, kT_room))
error_120 = cell_error(120, kT_room, reference_room)
error_180 = cell_error(180, kT_room, reference_room)
rate_cell = np.pi * kT_room * tube_period / hbar_v
measured_rate = np.log(120 * error_120 / (180 * error_180)) / 60
assert abs(measured_rate / rate_cell - 1) < 0.01

# Complete nanotube: bonds are found from distances on the unrolled cylinder.
sites = np.array([(x + 3 * bond * ring, y) for ring in range(tube_index)
                  for x, y in ((0, 0), (bond, 0),
                               (1.5 * bond, tube_period / 2),
                               (2.5 * bond, tube_period / 2))])
atoms = len(sites)
circumference = 3 * bond * tube_index
blocks = {}
for cell in (-1, 0, 1):
    dx = sites[None, :, 0] - sites[:, None, 0]
    dx -= circumference * np.round(dx / circumference)
    dy = sites[None, :, 1] - sites[:, None, 1] + cell * tube_period
    blocks[cell] = -hop * (np.abs(np.hypot(dx, dy) - bond) < 1e-6)
assert np.allclose(sum(blocks.values()).sum(axis=1) / (-hop), 3)


def tube_levels(phases):
    phases = np.atleast_1d(phases)
    matrix = sum(np.exp(1j * cell * phases)[:, None, None] * block
                 for cell, block in blocks.items())
    return np.linalg.eigvalsh(matrix)


def tube_energy(levels):
    return -2 * kT_room * np.mean(
        np.sum(np.logaddexp(0, -levels / kT_room), axis=1))


for phase in (0.37, 1.9, 4.4):
    levels = tube_levels(phase)[0]
    for theta in (phase / 2, phase / 2 + np.pi):
        for value in (band(theta), -band(theta)):
            assert np.min(np.abs(levels - value)) < 1e-10
step = 1e-4
tube_speed = (np.min(np.abs(tube_levels(4 * np.pi / 3 + step)))
              * tube_period / step)
assert abs(tube_speed / hbar_v - 1) < 1e-3

reference_levels = tube_levels(2 * np.pi * np.arange(1200) / 1200)
tube_reference = tube_energy(reference_levels)
subband_half_gap = np.min(np.sort(np.abs(reference_levels), axis=1)[:, 2])
working_cells = int(np.ceil(rows[0][1]))


def tube_mesh(cells):
    return tube_energy(tube_levels(2 * np.pi * np.arange(cells) / cells))


working_energy = tube_mesh(working_cells)
doubling_shift = tube_mesh(2 * working_cells) - working_energy
working_error = working_energy - tube_reference
assert abs(working_error) < tolerance
assert abs(working_error
           - cell_error(working_cells, kT_room, reference_room)) < 1e-10
coarse_error = tube_mesh(30) - tube_reference
coarse_crossing = cell_error(30, kT_room, reference_room)
subband_part = coarse_error - coarse_crossing
assert abs(subband_part) < 0.01 * abs(coarse_crossing)

# Rough sizes of neglected effects.
mean_free_path = 500.0     # nm
residual_half_gap = 0.005  # eV
speed_factor = 1.2
broadening = hbar_v / (2 * mean_free_path)
scatter_ratio = 1 + broadening / (np.pi * kT_room)
gap_ratio = np.sqrt(1 + (residual_half_gap / (np.pi * kT_room))**2)
faster_cells = required_cells(kT_room, speed_factor * hbar_v)

print(f"hopping (rough input): {hop:.2f} eV")
print(f"bond length (rough input): {bond:.3f} nm")
print(f"tube period a: {tube_period:.4f} nm")
print(f"unfolded chain period: {chain_period:.4f} nm")
print(f"atoms per (10,10) tube cell: {atoms}")
print(f"hbar v_F: {hbar_v:.4f} eV nm")
print(f"Fermi velocity: {velocity:.3e} m/s")
print(f"kT at 300 K: {1000 * kT_room:.3f} meV")
print(f"pi kT at 300 K: {1000 * np.pi * kT_room:.2f} meV")
print(f"thermal length hbar v_F/(pi kT): {hbar_v/(np.pi*kT_room):.3f} nm")
print(f"predicted decay rate per tube cell: {rate_cell:.5f}")
print(f"measured decay rate, 120 to 180 cells: {measured_rate:.5f}")
print(f"free-energy error, 120 k points: {1000 * error_120:.5f} meV/cell")
print(f"free-energy error, 180 k points: {1000 * error_180:.5f} meV/cell")
print(f"tolerance: {1000 * tolerance:.3f} meV/cell")
for temperature, estimate, last_failure in rows:
    print(f"{temperature} K: estimated k points {estimate:.2f}; "
          f"last failing mesh {last_failure}")
print(f"working mesh at 300 K: {working_cells} k points")
print(f"mesh length N a: {working_cells * tube_period:.2f} nm")
print(f"full-tube error at working mesh: {1000*working_error:.6f} meV/cell")
print(f"full-tube shift on doubling mesh: {1000*doubling_shift:.6f} meV/cell")
print(f"leading-law deviation, other band: {law_deviation:.4f} of envelope")
print(f"exact/linear pole height at 300 K: {exact_height/rate_chain:.6f}")
print(f"band-edge pole height (theta): {edge_height:.5f}")
print(f"band-edge square-root estimate: {edge_formula:.5f}")
print(f"lowest gapped-subband half-gap: {subband_half_gap:.4f} eV")
print(f"crossing-band error, 30 k points: {1000*coarse_crossing:.5f} meV/cell")
print(f"gapped-subband error, 30 k points: {1000*subband_part:.6f} meV/cell")
print(f"mean free path (rough input): {mean_free_path:.0f} nm")
print(f"scattering half-width: {1000 * broadening:.4f} meV")
print(f"rate factor from scattering: {scatter_ratio:.5f}")
print(f"residual half-gap (rough input): {1000*residual_half_gap:.1f} meV")
print(f"rate factor from residual gap: {gap_ratio:.5f}")
print(f"velocity factor for sensitivity (input): {speed_factor:.2f}")
print(f"estimated k points with that velocity: {faster_cells:.2f}")
print("all assertions hold")
```

Output:

```
hopping (rough input): 2.70 eV
bond length (rough input): 0.142 nm
tube period a: 0.2460 nm
unfolded chain period: 0.1230 nm
atoms per (10,10) tube cell: 40
hbar v_F: 0.5751 eV nm
Fermi velocity: 8.737e+05 m/s
kT at 300 K: 25.852 meV
pi kT at 300 K: 81.22 meV
thermal length hbar v_F/(pi kT): 7.081 nm
predicted decay rate per tube cell: 0.03473
measured decay rate, 120 to 180 cells: 0.03485
free-energy error, 120 k points: 0.05381 meV/cell
free-energy error, 180 k points: 0.00443 meV/cell
tolerance: 0.010 meV/cell
300 K: estimated k points 159.94; last failing mesh 159
1000 K: estimated k points 66.02; last failing mesh 66
3000 K: estimated k points 27.67; last failing mesh 27
working mesh at 300 K: 160 k points
mesh length N a: 39.35 nm
full-tube error at working mesh: -0.005238 meV/cell
full-tube shift on doubling mesh: 0.005230 meV/cell
leading-law deviation, other band: 0.0174 of envelope
exact/linear pole height at 300 K: 0.999900
band-edge pole height (theta): 0.12279
band-edge square-root estimate: 0.12264
lowest gapped-subband half-gap: 0.8344 eV
crossing-band error, 30 k points: 6.70499 meV/cell
gapped-subband error, 30 k points: -0.001011 meV/cell
mean free path (rough input): 500 nm
scattering half-width: 0.5751 meV
rate factor from scattering: 1.00708
residual half-gap (rough input): 5.0 meV
rate factor from residual gap: 1.00189
velocity factor for sensitivity (input): 1.20
estimated k points with that velocity: 186.60
all assertions hold
```
